# Ballistic heat conductance of a chain with alternating masses: verification in Python

```python
"""
Result under test: a harmonic chain with alternating masses m and 3m has a
classical ballistic thermal conductance (sqrt(3) - 1) times that of a uniform
chain of mass 2m with the same springs k, each chain having matched leads.
Symbols: k spring constant, a atomic spacing, q wave number, w angular
frequency, Omega = sqrt(2k/m) top frequency of the uniform chain.
Tests use k = m = a = 1 and k_B = 1; the example uses SI constants.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

root3 = np.sqrt(3.0)
Omega = np.sqrt(2.0)
target = root3 - 1.0


def ring_frequencies(light, heavy, cells=100):
    """All normal frequencies of a closed ring, from its real-space matrix."""
    n = 2 * cells
    masses = np.tile([light, heavy], cells)
    K = 2 * np.eye(n) - np.roll(np.eye(n), 1, 0) - np.roll(np.eye(n), -1, 0)
    w2 = np.linalg.eigvalsh(K / np.sqrt(np.outer(masses, masses)))
    return np.sqrt(np.clip(w2, 0, None))


def band_width(freqs):
    """Lower and upper half of the spectrum, gap left out."""
    h = len(freqs) // 2
    return freqs[h - 1] - freqs[0] + freqs[-1] - freqs[h]


# --- band edges and dispersion against real-space diagonalization ---
cells = 100
ring_alt = ring_frequencies(1.0, 3.0, cells)
ring_uni = ring_frequencies(2.0, 2.0, cells)
q_ring = np.pi * np.arange(cells) / cells
root = np.sqrt(4 - 3 * np.sin(q_ring) ** 2)
w2_formula = np.sort(np.concatenate([2 - root, 2 + root]) * 2 / 3)
assert np.allclose(ring_alt ** 2, w2_formula, atol=1e-10)
edges_ring = ring_alt[[cells - 1, cells, -1]]
edges_formula = Omega * np.array([1 / root3, 1.0, 2 / root3])
assert np.allclose(edges_ring, edges_formula, atol=1e-9)
assert abs(ring_uni[-1] - Omega) < 1e-9
ratio_ring = band_width(ring_alt) / ring_uni[-1]
assert abs(ratio_ring - target) < 1e-6
# equal mean mass gives equal sound speed (lowest travelling wave)
assert abs(ring_alt[1] / ring_uni[1] - 1) < 1e-3


# --- a travelling wave carries its energy at the group velocity ---
def bloch(q):
    c = -2 * np.cos(q) / root3
    w2, vec = np.linalg.eigh(np.array([[2.0, c], [c, 2.0 / 3.0]]))
    return np.sqrt(w2), vec


for q in (0.3, 0.8, 1.3):
    w, vec = bloch(q)
    step = 1e-5
    speed = (bloch(q + step)[0] - bloch(q - step)[0]) / (2 * step)
    for branch in (0, 1):
        A, B = vec[0, branch], vec[1, branch] / root3
        t = np.arange(400) * 2 * np.pi / w[branch] / 400
        waves = [amp * np.exp(1j * (q * n - w[branch] * t))
                 for n, amp in enumerate((A, B, A))]
        u = [z.real for z in waves]
        v = [(-1j * w[branch] * z).real for z in waves]
        power = np.mean((u[0] - u[1]) * v[1])
        energy = np.mean(0.5 * v[0] ** 2 + 1.5 * v[1] ** 2
                         + 0.5 * (u[1] - u[0]) ** 2
                         + 0.5 * (u[2] - u[1]) ** 2)
        assert abs(power - 0.5 * w[branch] * A * B * np.sin(q)) < 1e-10
        assert abs(power - energy / 2 * speed[branch]) < 1e-7


# --- conductance from Newton's equations: hot half joined to cold half ---
def junction_conductance(light, heavy, n_hot=400, n_cold=300):
    """Current per unit k_B*(temperature difference), before any echo."""
    n = n_hot + n_cold
    masses = np.tile([light, heavy], n // 2)
    K = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    K[0, 0] = 1.0                       # far hot end free, far cold end fixed
    w2, V = np.linalg.eigh(K / np.sqrt(np.outer(masses, masses)))
    w = np.sqrt(w2)
    c = n_hot - 1                       # last hot atom
    velocity_row = V[c + 1] / np.sqrt(masses[c + 1])
    strain_row = V[c] / np.sqrt(masses[c]) - velocity_row
    t = np.linspace(150, 500, 400)
    cos, sin = np.cos(np.outer(t, w)), np.sin(np.outer(t, w))
    start = V[:n_hot].T * np.sqrt(masses[:n_hot])
    strain_u = (strain_row * cos) @ start
    strain_v = (strain_row * sin / w) @ start
    vel_u = (-velocity_row * w * sin) @ start
    vel_v = (velocity_row * cos) @ start
    cov_u = np.linalg.inv(K[:n_hot, :n_hot])   # thermal, k_B*T = 1
    current = (np.sum((strain_u @ cov_u) * vel_u, axis=1)
               + np.sum(strain_v * vel_v / masses[:n_hot], axis=1))
    return np.average(current, weights=np.hanning(len(t)))


g_uni_newton = junction_conductance(2.0, 2.0)
g_alt_newton = junction_conductance(1.0, 3.0)
# 1 percent: finite observation time leaves slowly decaying transients
assert abs(g_uni_newton / (Omega / (2 * np.pi)) - 1) < 0.01
assert abs(g_alt_newton / (target * Omega / (2 * np.pi)) - 1) < 0.01
ratio_newton = g_alt_newton / g_uni_newton
assert abs(ratio_newton / target - 1) < 0.01

# --- worked example: model chain, optical band much wider than in AlAs ---
mass_u, spring, spacing = 25.0, 80.0, 0.14e-9
m = mass_u * sc.atomic_mass
Omega_SI = np.sqrt(2 * spring / m)
THz = 2 * np.pi * 1e12
bands_uni = [(0.0, Omega_SI)]
bands_alt = [(0.0, Omega_SI / root3), (Omega_SI, 2 * Omega_SI / root3)]


def classical_G(bands):
    return sc.k / (2 * np.pi) * sum(hi - lo for lo, hi in bands)


def quantum_G(bands, T):
    def weight(x):
        return (x / 2 / np.sinh(x / 2)) ** 2
    unit = sc.k * T / sc.hbar
    total = sum(quad(weight, lo / unit, hi / unit, limit=200)[0]
                for lo, hi in bands)
    return sc.k / (2 * np.pi) * unit * total


G_uni, G_alt = classical_G(bands_uni), classical_G(bands_alt)
quantum_limit = np.pi ** 2 * sc.k ** 2 * 5.0 / (3 * sc.h)
for bands in (bands_uni, bands_alt):
    assert abs(quantum_G(bands, 5.0) / quantum_limit - 1) < 1e-6
    assert abs(quantum_G(bands, 1e5) / classical_G(bands) - 1) < 1e-4

# --- neglected: actual masses of Al and As ---
al, arsenic = 26.98, 74.92
mean = (al + arsenic) / 2
ratio_alas = (band_width(ring_frequencies(al, arsenic))
              / ring_frequencies(mean, mean)[-1])
ratio_alas_formula = ((np.sqrt(2 / arsenic) + np.sqrt(2 / al + 2 / arsenic)
                       - np.sqrt(2 / al)) / np.sqrt(4 / mean))
assert abs(ratio_alas - ratio_alas_formula) < 1e-5

# --- neglected: uniform leads on a finite alternating segment ---
n_seg = 70
seg_masses = np.tile([1.0, 3.0], n_seg // 2)


def transmission(q, masses):
    """Leads of mass 2; q is the wave number in the leads."""
    w2 = 1 - np.cos(q)
    older, old = np.zeros_like(q, complex), np.ones_like(q, complex)
    for j, mass in enumerate(masses):
        diag = 2 - mass * w2 - np.exp(1j * q) * ((j == 0)
                                                 + (j == len(masses) - 1))
        older, old = old, diag * old - older
    return (2 * np.sin(q)) ** 2 / np.abs(old) ** 2


assert np.allclose(transmission(np.array([0.4, 2.0]), np.full(20, 2.0)), 1)
for q in (0.5, 0.9):
    H = (np.diag(2 - seg_masses * (1 - np.cos(q))).astype(complex)
         - np.eye(n_seg, k=1) - np.eye(n_seg, k=-1))
    H[0, 0] -= np.exp(1j * q)
    H[-1, -1] -= np.exp(1j * q)
    column = np.linalg.solve(H, np.eye(n_seg)[:, 0])
    gamma = 2 * np.sin(q)
    reflected = abs(-1 - 1j * gamma * column[0]) ** 2
    passed = abs(gamma * column[-1]) ** 2
    assert abs(reflected + passed - 1) < 1e-9
    assert abs(passed - transmission(np.array([q]), seg_masses)[0]) < 1e-9
n_q = 20000
q_grid = (np.arange(n_q) + 0.5) * np.pi / n_q
ratio_leads = np.sum(transmission(q_grid, seg_masses)
                     * np.cos(q_grid / 2) / 2) * np.pi / n_q
assert ratio_leads < 1 / root3 + 0.005


# --- neglected: transverse wave vectors, scalar model of planes ---
def plane_frequencies(kappa, phase, light, heavy):
    S = 2 + np.asarray(kappa, float)
    D = np.empty(S.shape + (2, 2))
    D[..., 0, 0], D[..., 1, 1] = S / light, S / heavy
    D[..., 0, 1] = D[..., 1, 0] = -2 * np.cos(phase) / np.sqrt(light * heavy)
    return np.sqrt(np.clip(np.linalg.eigvalsh(D), 0, None))


def plane_width(kappa, light, heavy):
    centre = plane_frequencies(kappa, 0.0, light, heavy)
    edge = plane_frequencies(kappa, np.pi / 2, light, heavy)
    return np.abs(centre - edge).sum(axis=-1)


S = 2 + 0.7
lower, upper = (2 * S + np.array([-1, 1]) * np.sqrt(S * S + 12)) / 3
width_formula = (np.sqrt(S / 3) - np.sqrt(lower)
                 + np.sqrt(upper) - np.sqrt(S))
path = np.array([plane_frequencies(0.7, p, 1.0, 3.0)
                 for p in np.linspace(0, np.pi / 2, 400)])
assert abs(np.abs(np.diff(path, axis=0)).sum() - width_formula) < 1e-9
in_plane = 0.5


def transverse_ratio(n):
    p = (np.arange(n) + 0.5) * np.pi / n
    kappa = 2 * in_plane * (2 - np.cos(p)[:, None] - np.cos(p)[None, :])
    return (plane_width(kappa, 1.0, 3.0).mean()
            / plane_width(kappa, 2.0, 2.0).mean())


ratio_transverse = transverse_ratio(100)
assert abs(ratio_transverse - transverse_ratio(50)) < 1e-3

# --- neglected: scattering, rough size only ---
length, path_ac, life_op = 10e-9, 100e-9, 5e-12
optical_width = bands_alt[1][1] - bands_alt[1][0]
speed_op = optical_width * 2 * spacing / np.pi
path_op = speed_op * life_op
factor_ac = 1 / (1 + length / path_ac)
factor_op = 1 / (1 + length / path_op)
G_ac, G_op = classical_G(bands_alt[:1]), classical_G(bands_alt[1:])
ratio_scatter = (G_ac * factor_ac + G_op * factor_op) / (G_uni * factor_ac)

print(f"sqrt(3) - 1: {target:.5f}")
print(f"ratio from ring band widths: {ratio_ring:.5f}")
print(f"ratio from Newton's equations: {ratio_newton:.4f}")
print("Newton G, units k_B*sqrt(k/m):")
print(f"  uniform {g_uni_newton:.5f}, alternating {g_alt_newton:.5f}")
print("Band formula G, same units:")
print(f"  uniform {Omega/(2*np.pi):.5f}, "
      f"alternating {target*Omega/(2*np.pi):.5f}")
print(f"gap loss / Omega: {1 - 1/root3:.4f}")
print(f"raised-top gain / Omega: {2/root3 - 1:.4f}")
print(f"light mass m: {mass_u:.0f} u; heavy: {3*mass_u:.0f} u")
print(f"uniform mass: {2*mass_u:.0f} u")
print(f"spring constant: {spring:.0f} N/m")
print(f"plane spacing: {spacing*1e9:.2f} nm")
print(f"Omega: {Omega_SI:.4e} rad/s")
print(f"uniform top: {Omega_SI/THz:.3f} THz")
print(f"acoustic top: {bands_alt[0][1]/THz:.3f} THz")
print(f"optical bottom: {bands_alt[1][0]/THz:.3f} THz")
print(f"optical top: {bands_alt[1][1]/THz:.3f} THz")
print(f"sound speed, both: {spacing*np.sqrt(spring/(2*m)):.0f} m/s")
print(f"hbar*w/k_B at optical top: {sc.hbar*bands_alt[1][1]/sc.k:.0f} K")
print(f"classical G uniform: {G_uni*1e12:.2f} pW/K")
print(f"classical G alternating: {G_alt*1e12:.2f} pW/K")
print(f"  acoustic part: {G_ac*1e12:.2f} pW/K")
print(f"  optical part: {G_op*1e12:.2f} pW/K")
print("Quantum G (pW/K): uniform, alternating, ratio")
for T in (20.0, 50.0, 100.0, 300.0, 400.0):
    gu, ga = quantum_G(bands_uni, T), quantum_G(bands_alt, T)
    print(f"  {T:.0f} K: {gu*1e12:.2f}, {ga*1e12:.2f}, {ga/gu:.4f}")
print(f"Al, As masses: {al:.2f}, {arsenic:.2f} u")
print(f"ratio with Al, As masses: {ratio_alas:.4f}")
print(f"segment: {n_seg} atoms, {n_seg*spacing*1e9:.1f} nm")
print(f"ratio with uniform leads: {ratio_leads:.4f}")
print(f"acoustic-only bound 1/sqrt(3): {1/root3:.4f}")
print(f"in-plane spring / k: {in_plane:.1f}")
print(f"ratio with in-plane wave vectors: {ratio_transverse:.3f}")
print(f"scattering: length {length*1e9:.0f} nm")
print(f"  rough acoustic path: {path_ac*1e9:.0f} nm")
print(f"  rough optical lifetime: {life_op*1e12:.0f} ps")
print(f"  mean optical speed: {speed_op:.0f} m/s")
print(f"  optical path: {path_op*1e9:.1f} nm")
print(f"  factors: acoustic {factor_ac:.2f}, optical {factor_op:.2f}")
print(f"  ratio with scattering: {ratio_scatter:.2f}")
print("all good")
```

Output:

```
sqrt(3) - 1: 0.73205
ratio from ring band widths: 0.73205
ratio from Newton's equations: 0.7320
Newton G, units k_B*sqrt(k/m):
  uniform 0.22508, alternating 0.16477
Band formula G, same units:
  uniform 0.22508, alternating 0.16477
gap loss / Omega: 0.4226
raised-top gain / Omega: 0.1547
light mass m: 25 u; heavy: 75 u
uniform mass: 50 u
spring constant: 80 N/m
plane spacing: 0.14 nm
Omega: 6.2082e+13 rad/s
uniform top: 9.881 THz
acoustic top: 5.705 THz
optical bottom: 9.881 THz
optical top: 11.409 THz
sound speed, both: 4346 m/s
hbar*w/k_B at optical top: 548 K
classical G uniform: 136.42 pW/K
classical G alternating: 99.86 pW/K
  acoustic part: 78.76 pW/K
  optical part: 21.10 pW/K
Quantum G (pW/K): uniform, alternating, ratio
  20 K: 18.93, 18.93, 0.9999
  50 K: 47.20, 44.81, 0.9494
  100 K: 86.06, 68.79, 0.7994
  300 K: 127.61, 93.65, 0.7338
  400 K: 131.31, 96.20, 0.7326
Al, As masses: 26.98, 74.92 u
ratio with Al, As masses: 0.7447
segment: 70 atoms, 9.8 nm
ratio with uniform leads: 0.5349
acoustic-only bound 1/sqrt(3): 0.5774
in-plane spring / k: 0.5
ratio with in-plane wave vectors: 0.458
scattering: length 10 nm
  rough acoustic path: 100 nm
  rough optical lifetime: 5 ps
  mean optical speed: 856 m/s
  optical path: 4.3 nm
  factors: acoustic 0.91, optical 0.30
  ratio with scattering: 0.63
all good
```
